# Molecular impingement and monolayer formation time on an EUV mirror: verification in Python

```python
"""
Result under test: a Maxwellian gas of partial pressure P strikes a surface
at the rate J = P / sqrt(2 pi m k T) per area, and a monolayer of N molecules
per area forms in t1 = N / (s J) for constant sticking probability s.
If each molecule fills exactly one site, independently of its neighbours, and
filled sites reject arrivals (site blocking), coverage is 1 - exp(-t/t1).
With desorption from such sites after a mean residence time tau, coverage
saturates at tau / (tau + t1).
Symbols: m molecular mass, T gas temperature, k Boltzmann constant,
n number density. SI units unless a label says otherwise.
"""
import numpy as np
from scipy.constants import k as k_B, atomic_mass, hour
from scipy.integrate import quad, solve_ivp


def impingement(pressure, mass, temperature):
    return pressure / np.sqrt(2 * np.pi * mass * k_B * temperature)


# Chosen model parameters
mass_u = 100.0
mass = mass_u * atomic_mass
temperature = 300.0
pressure = 1e-7
layer_density = 2.5e18
sticking = 0.1
residence = 1.0 * hour
wanted_time = 1000.0 * hour

density = pressure / (k_B * temperature)
flux = impingement(pressure, mass, temperature)
t_unit = layer_density / flux
t1 = layer_density / (sticking * flux)

# Flux and pressure by quadrature over speed and angle
sigma = np.sqrt(k_B * temperature / mass)
v_max = 12 * sigma


def speed_distribution(v):
    return (4 * np.pi * v**2 / (2 * np.pi * sigma**2)**1.5
            * np.exp(-v**2 / (2 * sigma**2)))


mean_speed = quad(lambda v: v * speed_distribution(v), 0, v_max)[0]
mean_square = quad(lambda v: v**2 * speed_distribution(v), 0, v_max)[0]
cos_part = quad(lambda a: np.cos(a) * np.sin(a) / 2, 0, np.pi / 2)[0]
cos2_part = quad(lambda a: np.cos(a)**2 * np.sin(a) / 2, 0, np.pi / 2)[0]
flux_quad = density * mean_speed * cos_part
incoming_momentum = density * mass * mean_square * cos2_part
assert abs(flux_quad / flux - 1) < 1e-7
assert abs(2 * incoming_momentum / pressure - 1) < 1e-7

# Simulated gas in a box, units m = kT = box length = wall area = 1.
# Specular reflections are followed by unfolding each straight path.
rng = np.random.default_rng(12345)
particles = 1_000_000
duration = 5.0
position = rng.random(particles)
velocity = rng.standard_normal(particles)
start = np.where(velocity > 0, position, -position)
hits = np.floor((start + np.abs(velocity) * duration + 1) / 2)
flux_box = hits.sum() / duration
pressure_box = (2 * np.abs(velocity) * hits).sum() / duration
box_ratio = flux_box * np.sqrt(2 * np.pi) / pressure_box
# Sampling errors are about 0.1 to 0.2 percent
assert abs(box_ratio - 1) < 0.01
assert abs(pressure_box / particles - 1) < 0.01

# Random arrivals on a lattice of adsorption sites
sites = 200_000


def random_arrivals(time_over_t1):
    arrivals = rng.poisson(time_over_t1 * sites / sticking)
    target = rng.integers(0, sites, arrivals)
    accepted = target[rng.random(arrivals) < sticking]
    occupied = np.zeros(sites, dtype=bool)
    occupied[accepted] = True
    return accepted.size / sites, occupied.mean()


t99 = t1 * np.log(100)
stuck_constant, covered_blocking = random_arrivals(1.0)
covered_late = random_arrivals(t99 / t1)[1]
blocking_formula = 1 - np.exp(-1.0)
# Sampling errors: 0.0022, about 0.001 and 0.0002
assert abs(stuck_constant - 1) < 0.012
assert abs(covered_blocking - blocking_formula) < 0.006
assert abs(covered_late - 0.99) < 0.0015

# Desorption: integrate the rate equation and compare with its solution
plateau = residence / (residence + t1)
total_rate = 1 / t1 + 1 / residence
times = np.linspace(0, 12 / total_rate, 40)
solution = solve_ivp(lambda t, y: (1 - y) / t1 - y / residence,
                     (0, times[-1]), [0.0], t_eval=times,
                     rtol=1e-9, atol=1e-12)
assert solution.success
formula = plateau * (1 - np.exp(-total_rate * times))
assert np.max(np.abs(solution.y[0] - formula)) < 1e-7
assert abs(solution.y[0, -1] - plateau) < 1e-5

# Partial pressure for the wanted monolayer time, checked by going forward
pressure_limit = (layer_density * np.sqrt(2 * np.pi * mass * k_B * temperature)
                  / (sticking * wanted_time))
deposited = (sticking * flux_quad * pressure_limit / pressure) * wanted_time
assert abs(deposited / layer_density - 1) < 1e-7

print("INPUTS (model parameters)")
print(f"molecular mass: {mass_u:.0f} u")
print(f"molecular mass in SI: {mass:.4e} kg")
print(f"gas temperature: {temperature:.0f} K")
print(f"contaminant partial pressure: {pressure:.1e} Pa")
print(f"molecules per area in a monolayer: {layer_density:.2e} m^-2")
print(f"area per adsorbed molecule: {1e18 / layer_density:.2f} nm^2")
print(f"sticking probability: {sticking:.2f}")
print("FLUX")
print(f"thermal energy kT: {k_B * temperature:.4e} J")
print(f"sqrt(2 pi m k T): {pressure / flux:.4e} kg m/s")
print(f"number density: {density:.4e} m^-3")
print(f"mean speed (quadrature): {mean_speed:.2f} m/s")
print(f"flux from formula: {flux:.4e} m^-2 s^-1")
print(f"flux from quadrature: {flux_quad:.4e} m^-2 s^-1")
print(f"incoming momentum flux / P: {incoming_momentum / pressure:.4f}")
print(f"box simulation, J sqrt(2 pi m k T)/P: {box_ratio:.4f}")
print("MONOLAYER TIME")
print(f"for sticking probability 1: {t_unit:.4e} s")
print(f"t1 for stated sticking probability: {t1:.4e} s")
print(f"t1 converted: {t1 / hour:.3f} h")
print(f"lattice, molecules stuck per site at t1: {stuck_constant:.4f}")
print("SITE BLOCKING")
print(f"coverage at t1, formula: {blocking_formula:.4f}")
print(f"coverage at t1, lattice: {covered_blocking:.4f}")
print(f"ln 100: {np.log(100):.4f}")
print(f"time to coverage 0.99: {t99 / hour:.2f} h")
print(f"coverage at that time, lattice: {covered_late:.4f}")
print("DESORPTION")
print(f"mean residence time: {residence / hour:.1f} h")
print(f"plateau coverage, formula: {plateau:.4f}")
print(f"late coverage, integrated: {solution.y[0, -1]:.4f}")
print(f"time constant of approach: {1 / total_rate / hour:.3f} h")
print("PRESSURE LIMIT")
print(f"wanted monolayer time: {wanted_time / hour:.0f} h")
print(f"required partial pressure: {pressure_limit:.3e} Pa")
print("done: every assertion held")
```

Running it gives:

```
INPUTS (model parameters)
molecular mass: 100 u
molecular mass in SI: 1.6605e-25 kg
gas temperature: 300 K
contaminant partial pressure: 1.0e-07 Pa
molecules per area in a monolayer: 2.50e+18 m^-2
area per adsorbed molecule: 0.40 nm^2
sticking probability: 0.10
FLUX
thermal energy kT: 4.1419e-21 J
sqrt(2 pi m k T): 6.5738e-23 kg m/s
number density: 2.4143e+13 m^-3
mean speed (quadrature): 252.03 m/s
flux from formula: 1.5212e+15 m^-2 s^-1
flux from quadrature: 1.5212e+15 m^-2 s^-1
incoming momentum flux / P: 0.5000
box simulation, J sqrt(2 pi m k T)/P: 1.0003
MONOLAYER TIME
for sticking probability 1: 1.6435e+03 s
t1 for stated sticking probability: 1.6435e+04 s
t1 converted: 4.565 h
lattice, molecules stuck per site at t1: 1.0036
SITE BLOCKING
coverage at t1, formula: 0.6321
coverage at t1, lattice: 0.6329
ln 100: 4.6052
time to coverage 0.99: 21.02 h
coverage at that time, lattice: 0.9903
DESORPTION
mean residence time: 1.0 h
plateau coverage, formula: 0.1797
late coverage, integrated: 0.1797
time constant of approach: 0.820 h
PRESSURE LIMIT
wanted monolayer time: 1000 h
required partial pressure: 4.565e-10 Pa
done: every assertion held
```
